# Why Metastable Ionization Lowers Electron Temperature as Argon Plasma Density Rises: a numerical check

```python
"""
Result under test: in a three-level argon plasma (ground g, metastable m,
ion i), the electron temperature T falls with electron density n because
electrons overtake wall quenching as the main loss of metastables:
  n_g*[K_gi + K_mi*K_gm*n/(K_L*n + nu_q)] = nu_w(T).
K_gi, K_mi: ionization of g and m; K_gm: excitation; K_mg: de-excitation;
K_L = K_mi + K_mg + k_mix: all electron-driven metastable losses;
nu_q: wall quenching frequency; nu_w: ion wall-loss frequency.
Gaussian units internally; electron temperatures and level energies are given
in eV, the gas temperature in K.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad, solve_ivp
from scipy.linalg import eigh_tridiagonal
from scipy.optimize import brentq
from scipy.special import expn

EV = const.e * 1e7                       # erg
M_E = const.m_e * 1e3                    # g
E_CH = const.e * const.c * 10            # esu
M_ION = 40 * const.atomic_mass * 1e3     # g
K_B = const.k * 1e7                      # erg/K

E_M, E_I = 11.5, 15.8                    # eV above the ground level
I_M = E_I - E_M
G_M = 6                                # metastable weight, ground has 1
N_G, GAP, H_EDGE = 1e15, 4.0, 0.2
SIGMA_0, T_GAS, D_TIMES_N = 2e-17, 300.0, 2e18
DIFF = D_TIMES_N / N_G
V_GAS = np.sqrt(8 * K_B * T_GAS / (np.pi * M_ION))


def surface_speed(gamma):
    return gamma * V_GAS / (2 * (2 - gamma))


def wall_quenching(gamma):
    return 1 / (GAP**2 / (np.pi**2 * DIFF) + GAP / (2 * surface_speed(gamma)))


BASE = dict(zeta_g=1.0, zeta_m=1.0, k_mix=2e-7, nu_q=wall_quenching(1.0))


def mean_speed(T):
    return np.sqrt(8 * T * EV / (np.pi * M_E))


def k_ionize(T, threshold, zeta):
    pref = zeta * np.pi * E_CH**4 / (threshold * T * EV**2)
    return pref * mean_speed(T) * expn(2, threshold / T)


def rates(T, p):
    x = E_M / T
    k_gi = k_ionize(T, E_I, p["zeta_g"])
    k_mi = k_ionize(T, I_M, p["zeta_m"])
    k_gm = SIGMA_0 * mean_speed(T) * (1 + x) * np.exp(-x)
    k_mg = SIGMA_0 * mean_speed(T) * (1 + x) / G_M
    return k_gi, k_mi, k_gm, k_mg, k_mi + k_mg + p["k_mix"]


def ion_loss(T):
    return 2 * H_EDGE * np.sqrt(T * EV / M_ION) / GAP


def metastables(n, T, p, k_pool=0.0):
    _, _, k_gm, _, k_l = rates(T, p)
    lin, source = k_l * n + p["nu_q"], N_G * k_gm * n
    return 2 * source / (lin + np.sqrt(lin**2 + 8 * k_pool * source))


def temperature(n, p, k_pool=0.0):
    def mismatch(T):
        k_gi, k_mi = rates(T, p)[:2]
        nm = metastables(n, T, p, k_pool)
        pool = k_pool * nm**2 / n if k_pool else 0.0
        return np.log((N_G * k_gi + k_mi * nm + pool) / ion_loss(T))
    return brentq(mismatch, 0.8, 8.0, xtol=1e-13, rtol=1e-13)


def step_share(n, T, p):
    return rates(T, p)[1] * metastables(n, T, p) / ion_loss(T)


def log_slopes(T, p):
    """d ln K / d ln T for K_gi, K_mi, K_gm and K_L."""
    _, k_mi, _, k_mg, k_l = rates(T, p)
    def ion(th):
        y = th / T
        return -0.5 + y * expn(1, y) / expn(2, y)
    x = E_M / T
    down = 0.5 - x / (1 + x)
    return (ion(E_I), ion(I_M), 0.5 + x**2 / (1 + x),
            (k_mi * ion(I_M) + k_mg * down) / k_l)


def curve_slope(n, T, p):
    g_gi, g_mi, g_gm, g_l = log_slopes(T, p)
    phi = step_share(n, T, p)
    k_l = rates(T, p)[4]
    s = k_l * n / (k_l * n + p["nu_q"])
    den = (1 - phi) * g_gi + phi * (g_gm + g_mi - s * g_l) - 0.5
    return -phi * (1 - s) / den


# --- Classical ionization: follow two repelling electrons in scaled units.
energy, transfer = 1.0, 0.43
impact = np.sqrt((energy / transfer - 1) / energy**2)
speed = np.sqrt(2 * energy)

def two_electrons(t, y):
    sep = y[:2] - y[2:4]
    force = sep / np.dot(sep, sep)**1.5
    return np.concatenate((y[4:], force, -force))

start = [-5000.0, impact, 0, 0, speed, 0, 0, 0]
orbit = solve_ivp(two_electrons, (0, 20000 / speed), start,
                  method="DOP853", rtol=1e-10, atol=1e-10)
target_energy = 0.5 * np.sum(orbit.y[6:8, -1]**2)
# The finite starting distance leaves a small Coulomb energy.
assert abs(target_energy / transfer - 1) < 3e-3


# --- Maxwell averages from cross sections and the velocity distribution.
def averaged_rate(sigma, threshold, T):
    t_erg = T * EV
    v_low = np.sqrt(2 * threshold * EV / M_E)
    v_high = np.sqrt(v_low**2 + 120 * t_erg / M_E)
    norm = 4 * np.pi * (M_E / (2 * np.pi * t_erg))**1.5
    def integrand(v):
        e_kin = 0.5 * M_E * v**2
        return norm * v**3 * sigma(e_kin) * np.exp(-e_kin / t_erg)
    return quad(integrand, v_low, v_high, epsabs=0, epsrel=1e-9, limit=300)[0]


def thomson(threshold):
    th = threshold * EV
    return lambda e: np.pi * E_CH**4 / e * (1 / th - 1 / e)


for T in (1.5, 2.5, 4.0):
    k_gi, k_mi, k_gm, k_mg, _ = rates(T, BASE)
    numeric = (averaged_rate(thomson(E_I), E_I, T),
               averaged_rate(thomson(I_M), I_M, T),
               averaged_rate(lambda e: SIGMA_0, E_M, T),
               averaged_rate(lambda e: SIGMA_0 * (e + E_M * EV) / (G_M * e),
                             0.0, T))
    assert np.allclose(numeric, (k_gi, k_mi, k_gm, k_mg), rtol=1e-6, atol=0)
    assert np.isclose(numeric[3], numeric[2] * np.exp(E_M / T) / G_M,
                      rtol=1e-6, atol=0)


# --- Wall quenching: lowest decay rate of the diffusion equation in a slab.
def slab_decay(gamma, cells=600):
    dx = GAP / cells
    diag = np.full(cells, 2 * DIFF / dx**2)
    exit_speed = 1 / (dx / (2 * DIFF) + 1 / surface_speed(gamma))
    diag[[0, -1]] = DIFF / dx**2 + exit_speed / dx
    off = np.full(cells - 1, -DIFF / dx**2)
    return eigh_tridiagonal(diag, off, eigvals_only=True,
                            select="i", select_range=(0, 0))[0]


for gamma in (1.0, 0.1, 0.01, 0.001):
    # The simple formula interpolates between two limits.
    assert abs(wall_quenching(gamma) / slab_decay(gamma) - 1) < 0.05

# --- Limits, monotonic fall, local slope and estimate of the total fall.
T_0 = temperature(1.0, dict(BASE, zeta_m=0.0))
no_wall = dict(BASE, nu_q=0.0)
T_inf = temperature(1e10, no_wall)
assert abs(temperature(1e2, BASE) - T_0) < 1e-4
assert abs(temperature(1e16, BASE) - T_inf) < 1e-4
grid = np.logspace(7, 13, 61)
assert np.all(np.diff([temperature(n, BASE) for n in grid]) < 0)
for n in (1e8, 1e9, 1e10, 1e11):
    d = 1e-3
    finite = (np.log(temperature(n * np.exp(d), BASE))
              - np.log(temperature(n * np.exp(-d), BASE))) / (2 * d)
    assert np.isclose(finite, curve_slope(n, temperature(n, BASE), BASE),
                      rtol=1e-4, atol=0)
for T in np.linspace(0.8, 2 * I_M - 0.01, 80):
    g_gi, g_mi, g_gm, g_l = log_slopes(T, BASE)
    assert g_gi > 0.5 and g_mi > 0 and g_gm > 0.5 and g_l <= g_mi
phi_inf = step_share(1e10, T_inf, no_wall)
steepness = log_slopes(T_0, BASE)[0] - 0.5
T_est = T_0 / (1 + np.log(1 / (1 - phi_inf)) / steepness)
assert abs((T_0 - T_est) / (T_0 - T_inf) - 1) < 0.03


# --- Time-dependent particle and energy balances at given power density.
def discharge(power_mw, p, extra_loss=0.0):
    power = power_mw * 1e4 / EV          # eV cm^-3 s^-1
    def change(t, y):
        n, nm, T = np.exp(y)
        k_gi, k_mi, k_gm, k_mg, k_l = rates(T, p)
        nu_w = ion_loss(T)
        dn = N_G * k_gi + nm * k_mi - nu_w
        dm = N_G * k_gm * n / nm - k_l * n - p["nu_q"]
        wall = T * (2.5 + 0.5 * np.log(M_ION / (2 * np.pi * M_E)))
        cost = (N_G * k_gi * E_I + N_G * k_gm * E_M + nm * k_mi * I_M
                - nm * k_mg * E_M + nu_w * (wall + extra_loss))
        return [dn, dm, (power / n - cost) / (1.5 * T) - dn]
    n_start = power / (ion_loss(3.0) * 80)
    sol = solve_ivp(change, (0, 0.5), np.log([n_start, 1e11, 3.0]),
                    method="Radau", rtol=1e-8, atol=1e-9)
    assert sol.success
    return np.exp(sol.y[:, -1])


powers = (0.1, 1.0, 10.0, 100.0)
runs = [discharge(w, BASE) for w in powers]
for n, nm, T in runs:
    assert abs(T - temperature(n, BASE)) < 2e-5
    assert abs(nm / metastables(n, T, BASE) - 1) < 1e-4
    assert (n + nm) / N_G < 0.01
assert all(a[0] < b[0] and a[2] > b[2] for a, b in zip(runs, runs[1:]))
costly = discharge(10.0, BASE, extra_loss=50.0)
assert costly[0] < 0.9 * runs[2][0]
assert abs(costly[2] - temperature(costly[0], BASE)) < 2e-5
free_wall = [discharge(w, no_wall) for w in (1.0, 100.0)]
assert all(abs(r[2] - T_inf) < 2e-5 for r in free_wall)
no_step = [discharge(w, dict(BASE, zeta_m=0.0)) for w in (1.0, 100.0)]
assert all(abs(r[2] - T_0) < 2e-5 for r in no_step)


# --- Crossover and sensitivity.
def crossover(p):
    def balance(log_n):
        n = np.exp(log_n)
        return np.log(n * rates(temperature(n, p), p)[4] / p["nu_q"])
    return np.exp(brentq(balance, np.log(1e5), np.log(1e14)))


def total_fall(p):
    return (temperature(1.0, dict(p, zeta_m=0.0, k_mix=1e-7))
            - temperature(1e10, dict(p, nu_q=0.0)))


n_c = crossover(BASE)
T_c = temperature(n_c, BASE)
weak = dict(BASE, nu_q=wall_quenching(0.01))
assert crossover(weak) < n_c
assert temperature(1e9, weak) < temperature(1e9, BASE)
fall = total_fall(BASE)
fall_no_mix = total_fall(dict(BASE, k_mix=0.0))
fall_six = total_fall(dict(BASE, zeta_g=6.0))
assert fall_no_mix > fall > fall_six > 0
K_POOL = 1e-9
assert abs(temperature(1e12, BASE, K_POOL) - temperature(1e12, BASE)) < 0.01

print(f"Levels E_m, I, I-E_m: {E_M}, {E_I}, {I_M:.1f} eV")
print(f"Ion mass: {M_ION / (const.atomic_mass * 1e3):.0f} u")
print(f"Gas density: {N_G:.1e} cm^-3; gas temperature: {T_GAS:.0f} K")
print(f"Gap L: {GAP:.1f} cm; edge ratio h: {H_EDGE}")
print(f"Excitation cross section: {SIGMA_0:.1e} cm^2")
print(f"Mixing loss K_x: {BASE['k_mix']:.1e} cm^3/s")
print(f"Diffusion coefficient D: {DIFF:.0f} cm^2/s")
print(f"Mean gas speed: {V_GAS:.3e} cm/s")
print(f"nu_q, formula (gamma=1): {BASE['nu_q']:.1f} s^-1")
print(f"nu_q, slab eigenvalue (gamma=1): {slab_decay(1.0):.1f} s^-1")
print(f"Two-electron test, energy transfer/predicted: "
      f"{target_energy / transfer:.5f}")
for label, T in (("T_0", T_0), ("T_inf", T_inf)):
    k = rates(T, BASE)
    print(f"{label}: {T:.4f} eV = {T * EV / K_B:.0f} K")
    print(f"  K_gi, K_gm: {k[0]:.3e}, {k[2]:.3e} cm^3/s")
    print(f"  K_mi, K_mg, K_L: {k[1]:.3e}, {k[3]:.3e}, {k[4]:.3e} cm^3/s")
    print(f"  nu_w: {ion_loss(T):.3e} s^-1")
print(f"Total fall T_0-T_inf: {fall:.4f} eV")
print(f"Stepwise share at T_inf: {phi_inf:.4f}")
print(f"Steepness g_gi(T_0)-1/2: {steepness:.3f}")
print(f"Estimated T_inf: {T_est:.4f} eV")
print(f"Crossover n_c: {n_c:.3e} cm^-3; T there: {T_c:.4f} eV")
print(f"Fraction of fall done at n_c: {(T_0 - T_c) / fall:.3f}")
print(f"dlnT/dln n_e at n_c: {curve_slope(n_c, T_c, BASE):.5f}")
print("n_e [cm^-3], T [eV], n_m [cm^-3], phi, T with pooling [eV]:")
for n in (1e8, 1e9, 1e10, 1e11, 1e12):
    T = temperature(n, BASE)
    print(f"  {n:.0e}  {T:.4f}  {metastables(n, T, BASE):.3e}  "
          f"{step_share(n, T, BASE):.4f}  {temperature(n, BASE, K_POOL):.4f}")
print(f"Pooling coefficient used: {K_POOL:.1e} cm^3/s")
print("Power [mW/cm^3], n_e [cm^-3], T [eV] from time evolution:")
for w, r in zip(powers, runs):
    print(f"  {w:.1f}  {r[0]:.3e}  {r[2]:.4f}")
print(f"10 mW/cm^3 with 50 eV extra loss per ion: "
      f"{costly[0]:.3e} cm^-3, {costly[2]:.4f} eV")
print(f"No wall quenching, T at 1 and 100 mW/cm^3: "
      f"{free_wall[0][2]:.4f}, {free_wall[1][2]:.4f} eV")
print(f"No metastable ionization, same powers: "
      f"{no_step[0][2]:.4f}, {no_step[1][2]:.4f} eV")
print(f"gamma=0.01: nu_q {weak['nu_q']:.2f} s^-1, "
      f"n_c {crossover(weak):.3e} cm^-3")
print(f"gamma=0.01: T at n_e=1e9 cm^-3: {temperature(1e9, weak):.4f} eV")
print(f"Total fall with K_x=0: {fall_no_mix:.4f} eV")
print(f"Total fall with zeta=6 for ground: {fall_six:.4f} eV")
print("ALL CHECKS PASSED")
```

It prints:

```
Levels E_m, I, I-E_m: 11.5, 15.8, 4.3 eV
Ion mass: 40 u
Gas density: 1.0e+15 cm^-3; gas temperature: 300 K
Gap L: 4.0 cm; edge ratio h: 0.2
Excitation cross section: 2.0e-17 cm^2
Mixing loss K_x: 2.0e-07 cm^3/s
Diffusion coefficient D: 2000 cm^2/s
Mean gas speed: 3.985e+04 cm/s
nu_q, formula (gamma=1): 1097.8 s^-1
nu_q, slab eigenvalue (gamma=1): 1118.8 s^-1
Two-electron test, energy transfer/predicted: 0.99991
T_0: 2.3272 eV = 27006 K
  K_gi, K_gm: 2.369e-11, 8.667e-11 cm^3/s
  K_mi, K_mg, K_L: 3.046e-08, 2.022e-09, 2.325e-07 cm^3/s
  nu_w: 2.369e+04 s^-1
T_inf: 2.1921 eV = 25438 K
  K_gi, K_gm: 1.530e-11, 6.520e-11 cm^3/s
  K_mi, K_mg, K_L: 2.702e-08, 2.063e-09, 2.291e-07 cm^3/s
  nu_w: 2.299e+04 s^-1
Total fall T_0-T_inf: 0.1352 eV
Stepwise share at T_inf: 0.3345
Steepness g_gi(T_0)-1/2: 6.595
Estimated T_inf: 2.1919 eV
Crossover n_c: 4.761e+09 cm^-3; T there: 2.2522 eV
Fraction of fall done at n_c: 0.555
dlnT/dln n_e at n_c: -0.01475
n_e [cm^-3], T [eV], n_m [cm^-3], phi, T with pooling [eV]:
  1e+08  2.3237  7.678e+09  0.0098  2.3154
  1e+09  2.2990  6.160e+10  0.0778  2.2582
  1e+10  2.2295  2.083e+11  0.2513  2.1912
  1e+11  2.1971  2.745e+11  0.3238  2.1894
  1e+12  2.1926  2.836e+11  0.3334  2.1917
Pooling coefficient used: 1.0e-09 cm^3/s
Power [mW/cm^3], n_e [cm^-3], T [eV] from time evolution:
  0.1  3.607e+08  2.3155
  1.0  4.002e+09  2.2580
  10.0  4.433e+10  2.2029
  100.0  4.514e+11  2.1932
10 mW/cm^3 with 50 eV extra loss per ion: 2.416e+10 cm^-3, 2.2106 eV
No wall quenching, T at 1 and 100 mW/cm^3: 2.1921, 2.1921 eV
No metastable ionization, same powers: 2.3272, 2.3272 eV
gamma=0.01: nu_q 48.11 s^-1, n_c 2.086e+08 cm^-3
gamma=0.01: T at n_e=1e9 cm^-3: 2.2115 eV
Total fall with K_x=0: 0.5522 eV
Total fall with zeta=6 for ground: 0.0199 eV
ALL CHECKS PASSED
```
